# Hall Factor of the Warped Heavy-Hole Band and Its Concave Patches: test program

```python
"""Hall factor and conductivity mass of a warped heavy-hole band.
Result under test: for E = k^2 g(n)/2 (hbar = m0 = 1), g = A - q,
q = sqrt(B^2 + C^2 s), s = nx^2 ny^2 + ny^2 nz^2 + nz^2 nx^2, and a relaxation
time depending on energy only,
  m_c/m0 = I0/I1,   r_H = r_s * r_a,   r_a = I0*J/I1^2,
  I0 = <g^-3/2>, I1 = <g^-5/2 W>, W = g^2 + G/4, G = |grad g|^2,
  J = <W g^-5/2 (g + 3 Lap/8 - 5 G/(16 g))>, Lap = Laplacian of g on the sphere.
< > is the average over directions; r_s = <tau^2>/<tau>^2 over energy.
Independent roads: field-bent trajectories, finite differences and a six-band
Hamiltonian (heavy, light, split-off). Hole energies are counted positive."""
import numpy as np
from scipy import constants as const

# Rough typical silicon values and chosen sample conditions
gamma1, gamma2, gamma3 = 4.3, 0.34, 1.45
split_eV = 0.044
temperature = 300.0
density_cm3 = 1e17
tau_mean = 1e-13
field_T = 0.5
phonon_eV = 0.063
optical_ratio = 3.0

A = gamma1
B = 2 * gamma2
C2_si = 12 * (gamma3**2 - gamma2**2)
acoustic = 3 * np.pi / 8


def directions(nz, nphi, span):
    """Unit vectors (3, N) on z in [0,1], phi in [0,span]; weights sum to 1."""
    x, w = np.polynomial.legendre.leggauss(nz)
    z = (x + 1) / 2
    phi = (np.arange(nphi) + 0.5) * span / nphi
    zz, pp = np.meshgrid(z, phi, indexing="ij")
    rho = np.sqrt(1 - zz**2)
    n = np.array([rho * np.cos(pp), rho * np.sin(pp), zz]).reshape(3, -1)
    return n, np.repeat(w / 2 / nphi, nphi)


def angular(C2, sign=-1):
    """I0, I1, J, mean and variance of g; sign -1 heavy, +1 light."""
    n, w = directions(100, 50, np.pi / 4)
    x, y, z = n**2
    s = x * y + y * z + z * x
    t = x * y * z
    q = np.sqrt(B**2 + C2 * s)
    G = C2**2 * (4 * s + 12 * t - 16 * s**2) / (4 * q**2)
    lap = sign * (C2 * (2 - 10 * s) - G) / q
    g = A + sign * q
    W = g**2 + G / 4
    I0 = w @ g**-1.5
    I1 = w @ (W * g**-2.5)
    J = w @ (W * g**-2.5 * (g + 3 * lap / 8 - 5 * G / (16 * g)))
    mean = w @ g
    return I0, I1, J, mean, w @ (g - mean)**2


def anisotropy(C2):
    I0, I1, J = angular(C2)[:3]
    return I0 * J / I1**2


def energy(k, C2):
    x, y, z = k**2
    k2 = x + y + z
    return 0.5 * (A * k2 - np.sqrt(B**2 * k2**2 + C2 * (x*y + y*z + z*x)))


def velocity(k, C2):
    sq = k**2
    k2 = sq.sum(axis=0)
    x, y, z = sq
    root = np.sqrt(B**2 * k2**2 + C2 * (x * y + y * z + z * x))
    return k * (A - (2 * B**2 * k2 + C2 * (k2 - sq)) / (2 * root))


def jacobian(func, k, h=1e-5):
    """Central differences: result[i, j] = d func_i / d k_j."""
    columns = []
    for j in range(3):
        step = np.zeros((3, 1))
        step[j] = h
        columns.append((func(k + step) - func(k - step)) / (2 * h))
    return np.stack(columns, axis=1)


def hall_density(n, C2):
    """Q = v^2 tr M - v.M.v on the surface 2E = 1, plus k, v, g."""
    g = 2 * energy(n, C2)
    k = n / np.sqrt(g)
    v = velocity(k, C2)
    M = jacobian(lambda p: velocity(p, C2), k)
    Q = (v**2).sum(axis=0) * np.einsum("iin->n", M)
    Q = Q - np.einsum("in,ijn,jn->n", v, M, v)
    return Q, k, v, g


def trajectories(b, C2):
    """sigma_xx and sigma_xy at b = e B tau/m0 from orbits followed back."""
    n, w = directions(48, 48, np.pi / 2)
    g = 2 * energy(n, C2)
    k = n / np.sqrt(g)
    w = w * g**-1.5

    def rate(p):
        v = velocity(p, C2)
        return b * np.array([-v[1], v[0], np.zeros_like(v[0])])

    steps, h = 200, 0.1
    v0 = velocity(k, C2)
    memory = np.zeros_like(v0)
    for i in range(steps + 1):
        simpson = 1 if i in (0, steps) else (4 if i % 2 else 2)
        memory += simpson * h / 3 * np.exp(-i * h) * velocity(k, C2)
        a1 = rate(k)
        a2 = rate(k + h / 2 * a1)
        a3 = rate(k + h / 2 * a2)
        a4 = rate(k + h * a3)
        k = k + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    sxx = w @ (v0[0] * memory[0] + v0[1] * memory[1]) / 2
    sxy = w @ (v0[0] * memory[1] - v0[1] * memory[0]) / 2
    return sxx, sxy


# Six-band Hamiltonian H(k) = sum_ij T_ij k_i k_j + spin-orbit term
L_par = (gamma1 + 4 * gamma2) / 2
M_par = (gamma1 - 2 * gamma2) / 2
N_par = 3 * gamma3
T = np.zeros((3, 3, 6, 6), complex)
for i in range(3):
    for j in range(3):
        orbital = np.zeros((3, 3))
        if i == j:
            orbital = M_par * np.eye(3)
            orbital[i, i] = L_par
        else:
            orbital[i, j] = orbital[j, i] = N_par / 2
        T[i, j] = np.kron(orbital, np.eye(2))
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
LS = np.zeros((6, 6), complex)
for c in range(3):
    a, d = (c + 1) % 3, (c + 2) % 3
    rot = np.zeros((3, 3), complex)
    rot[a, d], rot[d, a] = -1j, 1j
    LS += np.kron(rot, pauli[c])
SO_unit = (np.eye(6) - LS) / 3

n6, w6 = directions(24, 8, np.pi / 4)
n6 = n6.T
H6 = np.einsum("ni,nj,ijab->nab", n6, n6, T)
inv_chol = np.linalg.inv(np.linalg.cholesky(H6))
inv_chol_dag = inv_chol.conj().transpose(0, 2, 1)


def shell(E, delta):
    """Per band: density of states, its v^2/3 and its Q/6 on energy E."""
    S = delta * SO_unit
    k2_all = np.linalg.eigvalsh(inv_chol @ (E * np.eye(6) - S) @ inv_chol_dag)
    out = np.zeros((3, 3))
    for band in range(3):
        k2 = k2_all[:, 5 - 2 * band]
        if k2.max() <= 0 or (band == 2 and E <= delta):
            continue
        k = n6 * np.sqrt(k2)[:, None]
        e, U = np.linalg.eigh(k2[:, None, None] * H6 + S)
        dH = 2 * np.einsum("ijab,nj->niab", T, k)
        Ud = U.conj().transpose(0, 2, 1)
        X = Ud[:, None] @ dH @ U[:, None]
        pair = [2 * band, 2 * band + 1]
        rest = [m for m in range(6) if m not in pair]
        v = sum(X[:, :, a, a].real for a in pair) / 2
        Up = U[:, :, pair]
        proj = np.einsum("nac,nbc->nab", Up.conj(), Up)
        M = np.einsum("nab,ijab->nij", proj, T, optimize=True).real
        for a in pair:
            gap = e[:, a][:, None] - e[:, rest]
            left = X[:, :, a, :][:, :, rest]
            M += np.einsum("nim,njm,nm->nij", left, left.conj(), 1 / gap).real
        v2 = (v**2).sum(axis=1)
        Q = v2 * np.einsum("nii->n", M) - np.einsum("ni,nij,nj->n", v, M, v)
        dos = w6 * k2 / (n6 * v).sum(axis=1)
        out[band] = dos.sum(), dos @ v2 / 3, dos @ Q / 6
    return out


def six_band(delta):
    """Hall factors (heavy only, all bands), delta = splitting/kT,
    tau proportional to 1/(total density of states)."""
    x, w = np.polynomial.legendre.leggauss(22)
    x, w = (x + 1) / 2, w / 2
    cap = min(delta, 25.0)
    nodes = [(cap * a**2, 2 * cap * a * c) for a, c in zip(x, w)]
    if delta < 25:
        nodes += [(delta + 25 * a**2, 50 * a * c) for a, c in zip(x, w)]
    total = np.zeros((3, 3))
    for E, weight in nodes:
        part = shell(E, delta)
        tau = 1 / part[:, 0].sum()
        total += weight * np.exp(-E) * part * np.array([1, tau, tau**2])
    heavy, every = total[0], total.sum(axis=0)
    return [p[0] * p[2] / p[1]**2 for p in (heavy, every)]


def scattering_factor(rate, eta=-30.0):
    """<tau^2>/<tau>^2 for a parabolic band, x = E/kT, eta = Fermi level/kT."""
    y = (np.arange(40000) + 0.5) * 7 / 40000
    x = y**2
    weight = x**1.5 * y / np.cosh((x - eta) / 2)**2
    tau = 1 / rate(x)
    return weight.sum() * (weight * tau**2).sum() / (weight * tau).sum()**2


# Heavy band: formula against orbits followed in a weak field
I0, I1, J, g_mean, g_var = angular(C2_si)
r_a = I0 * J / I1**2
sxx, sxy = trajectories(2e-4, C2_si)
r_orbit = sxy / 2e-4 * I0 / (3 * (sxx**2 + sxy**2))
assert abs(3 * sxx / I1 - 1) < 1e-3
assert abs(r_orbit / r_a - 1) < 2e-3

# Velocity and curvature identity by finite differences
rng = np.random.default_rng(1)
test_n = rng.normal(size=(3, 40))
test_n /= np.linalg.norm(test_n, axis=0)
Q, k, v, g = hall_density(test_n, C2_si)
slope = jacobian(lambda p: energy(p, C2_si)[None], k)[0]
assert np.allclose(slope, v, atol=1e-7)


def unit_normal(p):
    u = velocity(p, C2_si)
    return u / np.linalg.norm(u, axis=0)


curvature = np.einsum("iin->n", jacobian(unit_normal, k))
speed = np.linalg.norm(v, axis=0)
assert np.allclose(Q, speed**3 * curvature, rtol=1e-5, atol=1e-5)

# Warped dispersion as the limit of large spin-orbit splitting
for vec in test_n.T[:10]:
    H = np.einsum("i,j,ijab->ab", vec, vec, T) + 1e6 * SO_unit
    assert abs(np.linalg.eigvalsh(H)[0] - energy(vec[:, None], C2_si)[0]) < 1e-4

# Share of the surface and of the Hall current with negative mean curvature
# (Q < 0); the part with Q > 0 includes saddles and is not all convex
fine_n, fine_w = directions(300, 150, np.pi / 4)
Q, k, v, g = hall_density(fine_n, C2_si)
carrier_w = fine_w * g**-1.5
J_plus = carrier_w @ np.maximum(Q, 0) / 2
J_minus = carrier_w @ np.minimum(Q, 0) / 2
assert abs((J_plus + J_minus) / J - 1) < 1e-4
assert J_minus < 0
solid_share = fine_w[Q < 0].sum()
carrier_share = carrier_w[Q < 0].sum() / carrier_w.sum()

# Onset of concavity along the family of growing C, and weak warping
C2_on = 2 * B * (A - B)
assert hall_density(fine_n, 0.98 * C2_on)[0].min() > 0
assert hall_density(fine_n, 1.02 * C2_on)[0].min() < 0
r_on = anisotropy(C2_on)
scan = [anisotropy(f * C2_on) for f in np.linspace(0.02, 1, 25)]
assert max(scan) < 1 and min(scan) * acoustic > 1
assert r_a * acoustic < 1
weak = angular(0.004)
weak_slope = (1 - weak[0] * weak[2] / weak[1]**2) / (weak[4] / weak[3]**2)
assert abs(weak_slope / 6.5 - 1) < 0.01

# Light holes with the same tau(E); six-band code in the parabolic limit
light = angular(C2_si, +1)
both = [a + c for a, c in zip((I0, I1, J), light[:3])]
r_two = both[0] * both[2] / both[1]**2
limit_heavy, limit_all = six_band(1e5)
assert abs(limit_heavy / (acoustic * r_a) - 1) < 3e-3
assert abs(limit_all / (acoustic * r_two) - 1) < 3e-3
assert acoustic * r_two > 1

# Scattering factor and sizes of neglected effects
r_s = scattering_factor(np.sqrt)
assert abs(r_s / acoustic - 1) < 1e-4
kT_eV = const.k * temperature / const.e
six_300 = six_band(split_eV / kT_eV)
six_100 = six_band(split_eV / (const.k * 100 / const.e))
x0 = phonon_eV / kT_eV
bose = 1 / np.expm1(x0)


def optical_rate(x):
    emission = (bose + 1) * np.sqrt(np.maximum(x - x0, 0))
    return np.sqrt(x) + optical_ratio * (bose * np.sqrt(x + x0) + emission)


r_s_opt = scattering_factor(optical_rate)
m_c = I0 / I1
m_d = I0**(2 / 3)
Nv = 2 * (2 * np.pi * m_d * const.m_e * const.k * temperature
          / const.h**2)**1.5 * 1e-6
eta = np.log(density_cm3 / Nv)
r_s_deg = scattering_factor(np.sqrt, eta)
b_example = const.e * field_T * tau_mean / const.m_e
fxx, fxy = trajectories(b_example, C2_si)
r_field = fxy / b_example * I0 / (3 * (fxx**2 + fxy**2))

r_H = acoustic * r_a
mobility = const.e * tau_mean / (m_c * const.m_e) * 1e4
sigma = const.e * density_cm3 * mobility
R_H = r_H / (const.e * density_cm3)

print(f"Luttinger parameters: {gamma1} {gamma2} {gamma3} (dimensionless)")
print(f"A, B, C^2, C: {A:.3f} {B:.3f} {C2_si:.3f} {C2_si**0.5:.3f}")
for name, s in (("100", 0), ("110", 0.25), ("111", 1 / 3)):
    print(f"radial mass [{name}]: {1/(A-np.sqrt(B*B+C2_si*s)):.4f} m0")
print(f"I0, I1, J: {I0:.5f} {I1:.5f} {J:.5f}")
print(f"conductivity mass: {m_c:.4f} m0")
print(f"density-of-states mass: {m_d:.4f} m0")
print(f"anisotropy factor r_a, formula: {r_a:.4f}")
print(f"anisotropy factor r_a, weak-field orbits: {r_orbit:.4f}")
print(f"acoustic scattering factor 3 pi/8: {acoustic:.4f}")
print(f"heavy-hole Hall factor r_H: {r_H:.4f}")
print(f"J from patches of positive, negative mean curvature: {J_plus:.4f} {J_minus:.4f}")
print(f"r_a with negative-mean-curvature part of J dropped: {I0*J_plus/I1**2:.4f}")
print(f"r_H with negative-mean-curvature part of J dropped: {acoustic*I0*J_plus/I1**2:.4f}")
print(f"share of solid angle with negative mean curvature: {100*solid_share:.1f} %")
print(f"share of carriers with negative mean curvature: {100*carrier_share:.1f} %")
print(f"C^2 at onset of concavity: {C2_on:.3f}")
print(f"r_a and r_H at onset: {r_on:.4f} {acoustic*r_on:.4f}")
print(f"weak-warping coefficient, numerical: {weak_slope:.3f}")
print(f"var(g)/mean(g)^2 for the example: {g_var/g_mean**2:.4f}")
print(f"temperature: {temperature:.0f} K, kT: {1e3*kT_eV:.2f} meV")
print(f"heavy-hole density: {density_cm3:.1e} cm^-3")
print(f"mean relaxation time: {tau_mean*1e12:.2f} ps")
print(f"drift mobility: {mobility:.1f} cm2/Vs")
print(f"Hall mobility: {r_H*mobility:.1f} cm2/Vs")
print(f"conductivity: {sigma:.3f} S/cm")
print(f"Hall coefficient: {R_H:.2f} cm3/C")
print(f"density read off with r_H set to 1: {density_cm3/r_H:.3e} cm^-3")
print(f"light-hole I0, I1, J: {light[0]:.5f} {light[1]:.5f} {light[2]:.5f}")
print(f"light share of holes, parabolic: {100*light[0]/both[0]:.1f} %")
print(f"heavy+light r_a, r_H, parabolic: {r_two:.4f} {acoustic*r_two:.4f}")
print(f"spin-orbit splitting: {1e3*split_eV:.0f} meV")
print(f"six-band r_H at 100 K, heavy, all: {six_100[0]:.3f} {six_100[1]:.3f}")
print(f"six-band r_H at 300 K, heavy, all: {six_300[0]:.3f} {six_300[1]:.3f}")
print(f"optical phonon energy: {1e3*phonon_eV:.0f} meV")
print(f"optical/acoustic coupling ratio: {optical_ratio:.1f}")
print(f"scattering factor with optical phonons: {r_s_opt:.4f}")
print(f"heavy-hole r_H with optical phonons, parabolic band only: {r_s_opt*r_a:.4f}")
print(f"effective density of states, heavy: {Nv:.3e} cm^-3")
print(f"scattering factor with degeneracy: {r_s_deg:.4f}")
print(f"field: {field_T:.1f} T, e B tau/m0: {b_example:.5f}")
print(f"r_a at this field, constant tau: {r_field:.4f}")
print("verified")
```

Output:

```
Luttinger parameters: 4.3 0.34 1.45 (dimensionless)
A, B, C^2, C: 4.300 0.680 23.843 4.883
radial mass [100]: 0.2762 m0
radial mass [110]: 0.5664 m0
radial mass [111]: 0.7143 m0
I0, I1, J: 0.37045 0.89918 1.38418
conductivity mass: 0.4120 m0
density-of-states mass: 0.5158 m0
anisotropy factor r_a, formula: 0.6342
anisotropy factor r_a, weak-field orbits: 0.6342
acoustic scattering factor 3 pi/8: 1.1781
heavy-hole Hall factor r_H: 0.7471
J from patches of positive, negative mean curvature: 1.7227 -0.3385
r_a with negative-mean-curvature part of J dropped: 0.7893
r_H with negative-mean-curvature part of J dropped: 0.9298
share of solid angle with negative mean curvature: 18.3 %
share of carriers with negative mean curvature: 9.7 %
C^2 at onset of concavity: 4.923
r_a and r_H at onset: 0.9737 1.1471
weak-warping coefficient, numerical: 6.500
var(g)/mean(g)^2 for the example: 0.0643
temperature: 300 K, kT: 25.85 meV
heavy-hole density: 1.0e+17 cm^-3
mean relaxation time: 0.10 ps
drift mobility: 426.9 cm2/Vs
Hall mobility: 319.0 cm2/Vs
conductivity: 6.840 S/cm
Hall coefficient: 46.63 cm3/C
density read off with r_H set to 1: 1.338e+17 cm^-3
light-hole I0, I1, J: 0.06081 0.40829 2.64044
light share of holes, parabolic: 14.1 %
heavy+light r_a, r_H, parabolic: 1.0153 1.1961
spin-orbit splitting: 44 meV
six-band r_H at 100 K, heavy, all: 0.651 1.461
six-band r_H at 300 K, heavy, all: 0.535 1.121
optical phonon energy: 63 meV
optical/acoustic coupling ratio: 3.0
scattering factor with optical phonons: 1.3161
heavy-hole r_H with optical phonons, parabolic band only: 0.8347
effective density of states, heavy: 9.296e+18 cm^-3
scattering factor with degeneracy: 1.1773
field: 0.5 T, e B tau/m0: 0.00879
r_a at this field, constant tau: 0.6349
verified
```
